# Intrinsic Debye length and local neutrality in silicon dopant diffusion: test program

```python
"""
Result under test: the intrinsic Debye length of silicon at 1000 C,
    L = sqrt(eps kT / (2 q^2 n_i)),
is about 2 nm, and local charge neutrality is accurate when
    L^2 |u0''| << 1,   u0 = asinh(N / (2 n_i)).
Symbols: n_i intrinsic carrier density, N net donor density,
u = ln(n/n_i) potential in units of kT/q, u0 its neutral value,
w = u - u0 the error of neutrality, eps permittivity.
Internal units: nm, nm^-3, s. Material parameters are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
m0, eps0 = const.m_e, const.epsilon_0
PER_CM3 = 1e-21                    # one cm^-3 expressed in nm^-3
T = 1000.0 + 273.15
eps_r = 11.7
mass_e, mass_h = 1.09, 1.15        # density-of-states masses / m0


def gap(temp):
    """Varshni form of the silicon gap in eV, extrapolated when hot."""
    return 1.17 - 4.73e-4 * temp**2 / (temp + 636.0)


def band_density(mass, temp):
    """Effective density of states in nm^-3."""
    return 2 * (2*np.pi*mass*m0*kB*temp / h**2)**1.5 * 1e-27


def intrinsic_density(temp, gap_shift=0.0):
    vt = kB * temp / q
    root = np.sqrt(band_density(mass_e, temp) * band_density(mass_h, temp))
    return root * np.exp(-(gap(temp) + gap_shift) / (2 * vt))


def debye_length(temp, density, permittivity=eps_r):
    """Two-carrier Debye length in nm."""
    return np.sqrt(permittivity*eps0*kB*temp / (2*q**2*density*1e27)) * 1e9


Vt = kB * T / q
ni = intrinsic_density(T)
L = debye_length(T, ni)
Nc = band_density(mass_e, T)
field_coeff = eps_r * eps0 * Vt / q * 1e-9      # eps kT/q^2 in nm^-1


# Carrier density from the density of states and Fermi function
def fermi_count(eta, mass):
    """Carriers in nm^-3; eta is the Fermi energy from the edge / kT."""
    dos = (2*mass*m0*kB*T / hbar**2)**1.5 / (2*np.pi**2)
    # substitution energy/kT = s^2 removes the square-root edge
    val = quad(lambda s: 2*s*s / (1 + np.exp(s*s - eta)), 0, 12)[0]
    return dos * val * 1e-27


gap_kT = gap(T) / Vt
eta_i = brentq(lambda e: fermi_count(e, mass_e)
               - fermi_count(-gap_kT - e, mass_h), -gap_kT, 0)
ni_fermi = fermi_count(eta_i, mass_e)
assert abs(ni_fermi / ni - 1) < 0.03      # Boltzmann error is of order n_i/Nc
assert 1.5 < L < 2.5


# Full Poisson equation with both carriers, zero field at both ends
def laplacian(u, dx):
    padded = np.concatenate(([u[0]], u, [u[-1]]))
    return (padded[2:] - 2*padded[1:-1] + padded[:-2]) / dx**2


def solve_poisson(N, dx, u=None, tol=1e-9):
    u = np.arcsinh(N / (2*ni)) if u is None else u.copy()
    k = field_coeff / dx**2
    bands = np.full((3, len(N)), k)
    stencil = np.full(len(N), -2*k)
    stencil[0] = stencil[-1] = -k
    for _ in range(200):
        up = ni * np.exp(u)
        down = ni**2 / up
        residual = field_coeff * laplacian(u, dx) - up + down + N
        bands[1] = stencil - up - down
        change = solve_banded((1, 1), bands, -residual, check_finite=False)
        change = np.clip(change, -1, 1)
        u += change
        if np.max(np.abs(change)) < tol:
            return u
    raise RuntimeError("Poisson solver did not converge")


# Screening length measured from the decay beyond a tiny doping step
def measured_decay(background):
    dx = 0.01
    x = (np.arange(4000) + 0.5) * dx
    N = background + np.where(x < 20, 2e-3 * ni, 0.0)
    w = solve_poisson(N, dx) - np.arcsinh(background / (2*ni))
    a, b = np.interp([21.0, 23.0], x, w)
    return 2.0 / np.log(a / b)


N0 = 1e20 * PER_CM3
NB = 1e18 * PER_CM3
u_peak = np.arcsinh(N0 / (2*ni))
L_peak = L / np.sqrt(np.cosh(u_peak))
decay_intrinsic = measured_decay(0.0)
decay_peak = measured_decay(N0)
assert abs(decay_intrinsic / L - 1) < 0.01
assert abs(decay_peak / L_peak - 1) < 0.01


# Gaussian donor profiles over an acceptor background
def static_case(sigma):
    length = 8*sigma + 20
    dx = length / 4000
    x = (np.arange(4000) + 0.5) * dx
    N = N0 * np.exp(-x**2 / (2*sigma**2)) - NB
    u0 = np.arcsinh(N / (2*ni))
    w = solve_poisson(N, dx) - u0
    return w, u0, laplacian(u0, dx)


def density_error(sigma):
    return np.max(np.abs(np.expm1(static_case(sigma)[0])))


static_rows = []
for sigma in (2.0, 5.0, 10.0, 20.0, 50.0):
    w, u0, curvature = static_case(sigma)
    bound = L**2 * np.max(np.abs(curvature))
    assert np.max(np.abs(w)) <= bound * (1 + 1e-6) + 1e-8
    static_rows.append((sigma, np.max(np.abs(w)), bound,
                        100 * np.max(np.abs(np.expm1(w)))))
leading = L**2 * curvature / np.cosh(u0)        # widest profile
leading_miss = np.max(np.abs(w - leading)) / np.max(np.abs(w))
assert leading_miss < 0.10                      # next order in (L/width)^2
width10 = brentq(lambda s: density_error(s) - 0.10, 3, 200, xtol=1e-3)
width1 = brentq(lambda s: density_error(s) - 0.01, 3, 200, xtol=1e-3)


# Field factor from the gradient of the neutral-pair density N*n
def neutral_n(N):
    return N/2 + np.sqrt(N**2/4 + ni**2)


def field_factor(N):
    return 1 + N / np.sqrt(N**2 + 4*ni**2)


def donor(x):
    return N0 * np.exp(-x**2 / 200.0)


for x in (5.0, 15.0, 25.0):
    d = 1e-3
    pair_slope = (donor(x+d)*neutral_n(donor(x+d))
                  - donor(x-d)*neutral_n(donor(x-d))) / (2*d)
    donor_slope = (donor(x+d) - donor(x-d)) / (2*d)
    ratio = pair_slope / (neutral_n(donor(x)) * donor_slope)
    assert abs(ratio / field_factor(donor(x)) - 1) < 1e-5

# Anneal of an abrupt donor box with and without neutrality
D0 = Dm = 1e-15 * 1e14                         # nm^2/s
box = 20.0
times = (1, 10, 100)


def anneal(dx, full_poisson):
    cells = int(round(100 / dx))
    x = (np.arange(cells) + 0.5) * dx
    N = np.where(x < box, N0, 0.0)
    u = solve_poisson(N, dx) if full_poisson else np.arcsinh(N / (2*ni))
    fastest = 2 * (D0 + Dm * neutral_n(N0) / ni)
    per_second = int(np.ceil(fastest / (0.4 * dx**2)))
    dt = 1.0 / per_second
    flux = np.zeros(cells + 1)
    saved = {}
    for step in range(1, times[-1] * per_second + 1):
        e = np.exp(u)
        D = D0 + Dm * 0.5 * (e[1:] + e[:-1])
        mean_N = 0.5 * (N[1:] + N[:-1])
        flux[1:-1] = -D * (np.diff(N) + mean_N * np.diff(u)) / dx
        N = N - dt * np.diff(flux) / dx
        if full_poisson:
            u = solve_poisson(N, dx, u, tol=1e-3)
        else:
            u = np.arcsinh(N / (2*ni))
        if step % per_second == 0 and step // per_second in times:
            saved[step // per_second] = N.copy()
    return x, saved


def contour_depth(x, N, level):
    i = np.where(N > level)[0][-1]
    part = np.log(N[i] / level) / np.log(N[i] / N[i+1])
    return x[i] + part * (x[i+1] - x[i])


level = 1e18 * PER_CM3
x, neutral = anneal(0.25, False)
x, poisson = anneal(0.25, True)
xc, neutral_c = anneal(0.5, False)
xc, poisson_c = anneal(0.5, True)
anneal_rows = []
for t in times:
    dn = contour_depth(x, neutral[t], level)
    dp = contour_depth(x, poisson[t], level)
    diff = 100 * np.max(np.abs(neutral[t] - poisson[t])) / N0
    anneal_rows.append((t, dn, dp, diff))
grid_shift = max(
    abs(contour_depth(xc, neutral_c[100], level) - anneal_rows[-1][1]),
    abs(contour_depth(xc, poisson_c[100], level) - anneal_rows[-1][2]))
assert grid_shift < 0.3
assert abs(anneal_rows[-1][1] - anneal_rows[-1][2]) < L
assert anneal_rows[-1][3] < anneal_rows[0][3]

# Sizes of neglected effects
L_low = debye_length(T, intrinsic_density(T, -0.1))
L_high = debye_length(T, intrinsic_density(T, 0.1))
eps_hot = eps_r * (1 + 1e-4 * (T - 300))        # rough thermal coefficient
L_eps = debye_length(T, ni, eps_hot)
eta_peak = brentq(lambda e: fermi_count(e, mass_e) - N0, -10, 10)
degeneracy = eta_peak - np.log(N0 / Nc)

sheet = 1e12 * 1e-14                            # nm^-2
u_surface = 2 * np.arcsinh(sheet * L / (2 * field_coeff))
surface_N = np.zeros(4000)
surface_N[0] = sheet / 0.01
u_numeric = solve_poisson(surface_N, 0.01)[0]
assert abs(u_numeric / u_surface - 1) < 0.01

bjerrum = q / (4*np.pi*eps_r*eps0*Vt) * 1e9
# potential of the screening cloud at its centre, from its charge density
cloud = quad(lambda r: 4*np.pi*r**2
             * np.exp(-r/L) / (4*np.pi*L**2*r) / r, 0, 40*L)[0]
assert abs(cloud * L - 1) < 1e-6
gap_correlation = Vt * bjerrum / L              # half per carrier, two carriers
in_sphere = 4*np.pi/3 * L**3 * 2*ni

# static response of a Boltzmann gas; k in units of sqrt(m kT)/hbar
k_test = 0.3
response = quad(lambda p: (np.exp(-(p-k_test/2)**2/2)
                - np.exp(-(p+k_test/2)**2/2))
                / (p*k_test) / np.sqrt(2*np.pi) if p != 0 else 0.0,
                1e-9, 12)[0] * 2
assert abs((1 - response) / (k_test**2/12) - 1) < 0.02
quantum = hbar**2 / (12 * 0.26*m0 * kB*T * (L*1e-9)**2)

mobility = 100.0                                # cm^2/Vs, rough
carrier_time = (L*1e-7)**2 / (mobility * Vt)
dopant_time = L**2 / (D0 + Dm)

print(f"temperature: {T:.2f} K")
print(f"kT: {Vt:.4f} eV")
print(f"relative permittivity (input): {eps_r}")
print(f"masses, electron and hole (input): {mass_e}, {mass_h} m0")
print(f"gap: {gap(T):.3f} eV")
print(f"Nc: {Nc/PER_CM3:.3e} cm^-3")
print(f"Nv: {band_density(mass_h, T)/PER_CM3:.3e} cm^-3")
print(f"n_i, Boltzmann: {ni/PER_CM3:.3e} cm^-3")
print(f"n_i, Fermi-Dirac: {ni_fermi/PER_CM3:.3e} cm^-3")
print(f"Debye length L: {L:.3f} nm = {L*1e-7:.3e} cm")
print(f"one-carrier convention: {L*np.sqrt(2):.3f} nm")
print(f"measured decay, undoped: {decay_intrinsic:.3f} nm")
for celsius in (27, 800, 900, 1100):
    temp = celsius + 273.15
    dens = intrinsic_density(temp)
    print(f"{celsius} C: n_i {dens/PER_CM3:.2e} cm^-3, "
          f"L {debye_length(temp, dens):.3g} nm")
print(f"donor peak: {N0/PER_CM3:.1e} cm^-3")
print(f"acceptor background: {NB/PER_CM3:.1e} cm^-3")
print(f"u0 at donor peak, no background: {u_peak:.3f}")
print(f"screening length there: {L_peak:.3f} nm")
print(f"measured decay there: {decay_peak:.3f} nm")
print(f"field factor h at donor peak: {field_factor(N0):.3f}")
print(f"field factor h at N = n_i: {field_factor(ni):.3f}")
for s, worst, bound, err in static_rows:
    print(f"sigma {s:.0f} nm: max|w| {worst:.4f}, bound {bound:.4f}, "
          f"n error {err:.2f} %")
print(f"leading-order miss at 50 nm: {100*leading_miss:.2f} % of max|w|")
print(f"sigma for 10 % error in n: {width10:.1f} nm = {width10/L:.1f} L")
print(f"sigma for 1 % error in n: {width1:.1f} nm = {width1/L:.1f} L")
print(f"D0 and Dm (inputs): {D0*1e-14:.1e}, {Dm*1e-14:.1e} cm^2/s")
print(f"initial box depth: {box:.0f} nm")
print(f"depth contour: {level/PER_CM3:.1e} cm^-3")
for t, dn, dp, diff in anneal_rows:
    print(f"{t} s: depth neutral {dn:.2f} nm, Poisson {dp:.2f} nm, "
          f"max dN {diff:.1f} % of peak")
print(f"final depth change on doubling the grid step: {grid_shift:.3f} nm")
print(f"L for gap -0.1 / +0.1 eV: {L_low:.2f} / {L_high:.2f} nm")
print(f"hot permittivity {eps_hot:.2f}: L {L_eps:.2f} nm")
print(f"degeneracy shift at donor peak: {degeneracy:.3f} kT")
print(f"oxide charge 1e12 cm^-2: undoped surface shift {u_surface:.3f} kT")
print(f"Bjerrum length: {bjerrum:.2f} nm, ratio to L {bjerrum/L:.2f}")
print(f"classical correlation gap narrowing: {gap_correlation:.3f} eV")
print(f"carriers in a Debye sphere: {in_sphere:.2f}")
print(f"quantum weakening at k = 1/L: {100*quantum:.1f} %")
print(f"dopant spacing at donor peak: {N0**(-1/3):.2f} nm")
print(f"carrier time over L (100 cm^2/Vs): {carrier_time:.1e} s")
print(f"dopant time over L, intrinsic: {dopant_time:.1f} s")
print("success")
```

It prints:

```
temperature: 1273.15 K
kT: 0.1097 eV
relative permittivity (input): 11.7
masses, electron and hole (input): 1.09, 1.15 m0
gap: 0.768 eV
Nc: 2.497e+20 cm^-3
Nv: 2.706e+20 cm^-3
n_i, Boltzmann: 7.833e+18 cm^-3
n_i, Fermi-Dirac: 7.751e+18 cm^-3
Debye length L: 2.128 nm = 2.128e-07 cm
one-carrier convention: 3.009 nm
measured decay, undoped: 2.128 nm
27 C: n_i 1.08e+10 cm^-3, L 2.78e+04 nm
800 C: n_i 2.02e+18 cm^-3, L 3.85 nm
900 C: n_i 4.18e+18 cm^-3, L 2.8 nm
1100 C: n_i 1.35e+19 cm^-3, L 1.68 nm
donor peak: 1.0e+20 cm^-3
acceptor background: 1.0e+18 cm^-3
u0 at donor peak, no background: 2.553
screening length there: 0.837 nm
measured decay there: 0.837 nm
field factor h at donor peak: 1.988
field factor h at N = n_i: 1.447
sigma 2 nm: max|w| 0.4406, bound 1.6667, n error 55.37 %
sigma 5 nm: max|w| 0.1499, bound 0.2667, n error 16.17 %
sigma 10 nm: max|w| 0.0510, bound 0.0667, n error 5.23 %
sigma 20 nm: max|w| 0.0147, bound 0.0167, n error 1.48 %
sigma 50 nm: max|w| 0.0025, bound 0.0027, n error 0.25 %
leading-order miss at 50 nm: 1.43 % of max|w|
sigma for 10 % error in n: 6.8 nm = 3.2 L
sigma for 1 % error in n: 24.6 nm = 11.5 L
D0 and Dm (inputs): 1.0e-15, 1.0e-15 cm^2/s
initial box depth: 20 nm
depth contour: 1.0e+18 cm^-3
1 s: depth neutral 22.47 nm, Poisson 22.46 nm, max dN 5.9 % of peak
10 s: depth neutral 27.73 nm, Poisson 27.68 nm, max dN 2.0 % of peak
100 s: depth neutral 44.42 nm, Poisson 44.35 nm, max dN 0.4 % of peak
final depth change on doubling the grid step: 0.006 nm
L for gap -0.1 / +0.1 eV: 1.69 / 2.67 nm
hot permittivity 12.84: L 2.23 nm
degeneracy shift at donor peak: 0.141 kT
oxide charge 1e12 cm^-2: undoped surface shift 0.299 kT
Bjerrum length: 1.12 nm, ratio to L 0.53
classical correlation gap narrowing: 0.058 eV
carriers in a Debye sphere: 0.63
quantum weakening at k = 1/L: 4.9 %
dopant spacing at donor peak: 2.15 nm
carrier time over L (100 cm^2/Vs): 4.1e-15 s
dopant time over L, intrinsic: 22.6 s
success
```
